# Square-root-of-time growth of the Z1/2-free layer in oxidized SiC: test program

```python
# RESULT UNDER TEST: oxidation of SiC clears carbon vacancies (Z1/2) to a depth
#   s = sqrt(2 D Cs t / N)      when Cs << N and s >> delta.
# D  : carbon-interstitial diffusivity      Cs : fixed surface interstitial density
# N  : initial density of immobile vacancies, V : remaining density
# k = 4 pi D R : annihilation constant, R : capture radius
# delta = sqrt(D/(k N)) : reaction length
# Scaled simulation: length in delta, time T = k Cs t, c = C/Cs, v = V/N,
#   eps = Cs/N, so eps c_T = c_xx - c v and v_T = -c v.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, solve_bvp
from scipy.optimize import brentq
from scipy.special import erf


def simulate(eps, times, length, traps=((1.0, 1.0),), surface=lambda T: 1.0):
    """Full reaction-diffusion run; each trap has (density/N, rate/k)."""
    h = 0.1
    n = int(round(length / h))
    x = h * np.arange(1, n + 1)
    width = 1 + len(traps)
    density = np.array([p[0] for p in traps])
    speed = np.array([p[1] for p in traps])

    def rhs(T, y):
        state = y.reshape(n, width)
        c = state[:, 0]
        capture = speed * c[:, None] * state[:, 1:]
        left = np.concatenate(([surface(T)], c[:-1]))
        right = np.concatenate((c[1:], [0.0]))
        out = np.empty_like(state)
        out[:, 0] = ((left - 2 * c + right) / h**2 - capture @ density) / eps
        out[:, 1:] = -capture
        return out.ravel()

    start = np.ones((n, width))
    start[:, 0] = 0.0
    run = solve_ivp(rhs, (0.0, times[-1]), start.ravel(), method="LSODA",
                    t_eval=times, rtol=1e-7, atol=1e-10,
                    lband=width, uband=width)
    assert run.success
    return x, [run.y[:, i].reshape(n, width) for i in range(len(times))]


def contour(x, v, level):
    """Depth at which the remaining vacancy fraction equals level."""
    i = int(np.argmax(v > level))
    assert i > 0
    a, b = np.log(np.maximum(v[i - 1:i + 1], 1e-9))
    return x[i - 1] + (np.log(level) - a) / (b - a) * (x[i] - x[i - 1])


def slope(u):
    return np.sqrt(2 * (u + np.expm1(-u)))


def quasi_depth(level, u_surface):
    """Contour depth / delta from the finite-rate quadrature."""
    return quad(lambda u: 1 / slope(u), -np.log(level), u_surface,
                limit=300)[0]


def lag_constant(level):
    u = -np.log(level)
    tail = quad(lambda w: 1 / slope(w) - 1 / np.sqrt(2 * w), u, np.inf,
                limit=300)[0]
    return np.sqrt(2 * u) - tail


def stefan_lambda(eps):
    return brentq(lambda z: np.sqrt(np.pi) * z * np.exp(z * z) * erf(z) - eps,
                  1e-9, 3.0, xtol=1e-14)


def capture_radius(R, onsager):
    return R if onsager == 0 else onsager / (-np.expm1(-onsager / R))


# ---- example inputs (round, rough values; lengths in cm) ----
temperature = 1300 + 273.15
kT = const.k * temperature / const.e
N, D, Cs, R = 1e13, 1e-6, 5e9, 0.5e-7
hours = np.array([1.0, 4.0, 16.0])
seconds = 3600 * hours
k = 4 * np.pi * D * R
delta = np.sqrt(D / (k * N))
eps = Cs / N
T_example = k * Cs * seconds
sharp = np.sqrt(2 * D * Cs * seconds / N)
um = 1e4

# ---- capture constant from the radial drift-diffusion equation ----
dielectric = 10.0
onsager = const.e / (4 * np.pi * const.epsilon_0 * dielectric * kT) * 100
for r_on in (0.0, onsager / R):
    radial = solve_ivp(lambda r, y: [y[1], -(2 / r + r_on / r**2) * y[1]],
                       (1.0, 1e5), [0.0, 1.0], method="LSODA",
                       rtol=1e-10, atol=1e-13)
    assert radial.success
    numerical_radius = 1 / radial.y[0, -1]
    assert abs(numerical_radius / capture_radius(1.0, r_on) - 1) < 1e-3
R_coulomb = capture_radius(R, onsager)

# ---- example: full simulation against finite-rate quadrature ----
x, states = simulate(eps, T_example, np.sqrt(2 * T_example[-1]) + 14)
half_sim = np.array([contour(x, s[:, 1], 0.5) for s in states])
free_sim = np.array([contour(x, s[:, 1], 0.01) for s in states])
half = np.array([quasi_depth(0.5, T) for T in T_example])
free = np.array([quasi_depth(0.01, T) for T in T_example])
assert np.max(abs(half_sim - half)) < 0.03
assert np.max(abs(free_sim - free)) < 0.03
lag_half, lag_free = lag_constant(0.5), lag_constant(0.01)
for level, lag in ((0.5, lag_half), (0.01, lag_free)):
    big = 1e4
    direct = np.sqrt(2 * big) - quasi_depth(level, big)
    assert abs(direct - lag - 1 / np.sqrt(2 * big)) < 1e-3

# ---- large surface density: Stefan coefficient and first moment ----
eps_big, T_pair = 0.5, np.array([100.0, 400.0])
x, states = simulate(eps_big, T_pair, 42)
fronts = [contour(x, s[:, 1], 0.5) for s in states]
root_step = np.sqrt(T_pair[1]) - np.sqrt(T_pair[0])
stefan_sim = (fronts[1] - fronts[0]) / root_step
stefan_exact = 2 * stefan_lambda(eps_big) / np.sqrt(eps_big)
assert abs(stefan_sim / stefan_exact - 1) < 0.01
assert abs(stefan_sim / np.sqrt(2) - 1) > 0.04
moment_v = 0.1 * np.sum(x * (1 - states[1][:, 1]))
moment_c = 0.1 * eps_big * np.sum(x * states[1][:, 0])
assert abs((moment_v + moment_c) / T_pair[1] - 1) < 1e-3
small = 0.05
assert abs(4 * stefan_lambda(small)**2 / small
           - 2 / (1 + small / 3)) < small**2

# ---- additional irreversible traps of equal density, half the rate ----
x, states = simulate(eps, T_pair, 36, traps=((1.0, 1.0), (1.0, 0.5)))
fronts = [contour(x, s[:, 1], 0.5) for s in states]
trap_sim = (fronts[1] - fronts[0]) / root_step
trap_formula = np.sqrt(2 / (1 + 1))
assert abs(trap_sim / trap_formula - 1) < 0.015

# ---- surface density falling with time ----
T_end = 400.0
x, states = simulate(eps, np.array([T_end]), 25,
                     surface=lambda T: 1 / np.sqrt(1 + T))
decay_sim = contour(x, states[0][:, 1], 0.5)
dose = quad(lambda T: 1 / np.sqrt(1 + T), 0, T_end)[0]
decay_formula = quasi_depth(0.5, dose)
assert abs(decay_sim - decay_formula) < 0.03

# ---- pairing of interstitials: flux arriving at the front ----
# Pairs are taken as inert; pairs that capture further interstitials cost more.
a_test = 0.2
mesh = np.linspace(0, 1, 51)
pairing = solve_bvp(lambda z, y: np.vstack((y[1], a_test * y[0]**2)),
                    lambda left, right: np.array([left[0] - 1, right[0]]),
                    mesh, np.vstack((1 - mesh, -np.ones_like(mesh))), tol=1e-8)
assert pairing.success
pair_loss_test = 1 + pairing.y[1, -1]
assert abs(pair_loss_test / (a_test / 12) - 1) < 0.1
pair_loss = 8 * np.pi * R * Cs * sharp**2 / 12

# ---- sizes of other neglected effects (rough inputs) ----
hop, attempt = 0.31e-7, 1e13
barrier_i, barrier_v = 1.0, 4.0
D_hop = hop**2 * attempt / 6 * np.exp(-barrier_i / kT)
D_vac = hop**2 * attempt / 6 * np.exp(-barrier_v / kT)
vac_length = np.sqrt(2 * D_vac * seconds[1])
sic_density, oxide_density = 3.21, 2.20          # g/cm3
sic_mass, oxide_mass = 40.10, 60.08              # g/mol
sites = sic_density / sic_mass * const.N_A
oxide_sites = oxide_density / oxide_mass * const.N_A
formation, entropy = 5.0, 5.0                    # eV, units of k_B
V_equilibrium = sites * np.exp(entropy - formation / kT)
oxide = 200e-7
recession = oxide * oxide_sites / sites
carbon_released = oxide * oxide_sites
carbon_needed = N * sharp[1]
drift = 0.30
drift_factor = np.sqrt(quad(lambda z: 1 - drift * z, 0, 1)[0])
storage = 1 - 2 * stefan_lambda(eps) / np.sqrt(2 * eps)
delay = np.log(100) / (k * Cs)


def exponent(d):
    return np.log(d[2] / d[1]) / np.log(hours[2] / hours[1])


print(f"temperature {temperature:.2f} K, kT {kT:.4f} eV")
print(f"N {N:.1e} cm^-3, Cs {Cs:.1e} cm^-3, Cs/N {eps:.1e}")
print(f"D {D:.1e} cm2/s, capture radius R {R*1e7:.2f} nm")
print(f"annihilation constant k {k:.3e} cm3/s")
print(f"reaction length delta {delta*um:.3f} um")
print(f"surface clearing rate k*Cs {k*Cs:.3e} 1/s")
print(f"delay for 99% clearing at surface {delay/60:.1f} min")
print("depths in um: sharp law, 50% cleared, 99% cleared")
for i, hour in enumerate(hours):
    print(f"{hour:4.0f} h formula {sharp[i]*um:.2f} "
          f"{half[i]*delta*um:.2f} {free[i]*delta*um:.2f}")
    print(f"     simulated 50%, 99%: {half_sim[i]*delta*um:.2f} "
          f"{free_sim[i]*delta*um:.2f}")
    print(f"     k*Cs*t {T_example[i]:.2f}, s/delta {sharp[i]/delta:.2f}")
print(f"exponent 4-16 h: sharp {exponent(sharp):.3f}, "
      f"50% {exponent(half):.3f}, 99% {exponent(free):.3f}")
print(f"long-time lag/delta: 50% {lag_half:.3f}, 99% {lag_free:.3f}")
print(f"long-time lag: 50% {lag_half*delta*um:.2f} um, "
      f"99% {lag_free*delta*um:.2f} um")
print(f"Stefan test Cs/N {eps_big:.1f}, lambda {stefan_lambda(eps_big):.4f}")
print(f"  slope: simulated {stefan_sim:.4f}, formula {stefan_exact:.4f}")
print(f"  slope of simple law {np.sqrt(2):.4f} (scaled units)")
print(f"  moments: vacancies {moment_v:.2f}, interstitials {moment_c:.2f}")
print(f"  moment sum {moment_v+moment_c:.3f}, expected {T_pair[1]:.3f}")
print(f"equal extra traps slope: sim {trap_sim:.4f}, "
      f"formula {trap_formula:.4f}")
print(f"equal extra traps: sharp depth at 4 h {sharp[1]*um/np.sqrt(2):.2f} um")
print(f"falling surface density: sim {decay_sim:.3f}, "
      f"formula {decay_formula:.3f} delta")
print(f"pairing test loss: solved {pair_loss_test:.5f}, "
      f"formula {a_test/12:.5f}")
print(f"front flux lost to pairing (inert pairs): 4 h {100*pair_loss[1]:.2f} %, "
      f"16 h {100*pair_loss[2]:.2f} %")
print(f"depth lost to interstitial storage {100*storage:.4f} %")
print(f"dielectric constant {dielectric:.1f}, "
      f"Onsager radius {onsager*1e7:.3f} nm")
print(f"Coulomb capture radius {R_coulomb*1e7:.3f} nm")
print(f"Coulomb reaction length {delta*np.sqrt(R/R_coulomb)*um:.3f} um")
print(f"hop length {hop*1e7:.2f} nm, attempt rate {attempt:.1e} 1/s")
print(f"interstitial barrier {barrier_i:.1f} eV: D {D_hop:.2e} cm2/s")
print(f"vacancy barrier {barrier_v:.1f} eV: D {D_vac:.2e} cm2/s")
print(f"vacancy diffusion length, 4 h {vac_length*um:.4f} um")
print(f"formation energy {formation:.1f} eV, entropy {entropy:.1f} k_B")
print(f"equilibrium vacancy density {V_equilibrium:.2e} cm^-3")
print(f"oxide {oxide*1e7:.0f} nm, SiC consumed {recession*1e7:.1f} nm")
print(f"carbon released {carbon_released:.2e} cm^-2")
print(f"vacancies cleared, 4 h {carbon_needed:.2e} cm^-2")
print(f"fraction of released carbon needed {carbon_needed/carbon_released:.2e}")
print(f"linear fall of Cs by {100*drift:.0f} %: "
      f"depth factor {drift_factor:.4f}")
print("all tests passed")
```

Printed output:

```
temperature 1573.15 K, kT 0.1356 eV
N 1.0e+13 cm^-3, Cs 5.0e+09 cm^-3, Cs/N 5.0e-04
D 1.0e-06 cm2/s, capture radius R 0.50 nm
annihilation constant k 6.283e-13 cm3/s
reaction length delta 3.989 um
surface clearing rate k*Cs 3.142e-03 1/s
delay for 99% clearing at surface 24.4 min
depths in um: sharp law, 50% cleared, 99% cleared
   1 h formula 18.97 17.47 7.40
     simulated 50%, 99%: 17.47 7.40
     k*Cs*t 11.31, s/delta 4.76
   4 h formula 37.95 36.88 26.81
     simulated 50%, 99%: 36.88 26.81
     k*Cs*t 45.24, s/delta 9.51
  16 h formula 75.89 75.04 64.97
     simulated 50%, 99%: 75.04 64.96
     k*Cs*t 180.96, s/delta 19.02
exponent 4-16 h: sharp 0.500, 50% 0.512, 99% 0.638
long-time lag/delta: 50% 0.161, 99% 2.686
long-time lag: 50% 0.64 um, 99% 10.71 um
Stefan test Cs/N 0.5, lambda 0.4648
  slope: simulated 1.3194, formula 1.3146
  slope of simple law 1.4142 (scaled units)
  moments: vacancies 345.34, interstitials 54.66
  moment sum 400.000, expected 400.000
equal extra traps slope: sim 1.0038, formula 1.0000
equal extra traps: sharp depth at 4 h 26.83 um
falling surface density: sim 8.448, formula 8.447 delta
pairing test loss: solved 0.01628, formula 0.01667
front flux lost to pairing (inert pairs): 4 h 0.75 %, 16 h 3.02 %
depth lost to interstitial storage 0.0083 %
dielectric constant 10.0, Onsager radius 1.062 nm
Coulomb capture radius 1.206 nm
Coulomb reaction length 2.568 um
hop length 0.31 nm, attempt rate 1.0e+13 1/s
interstitial barrier 1.0 eV: D 1.00e-06 cm2/s
vacancy barrier 4.0 eV: D 2.46e-16 cm2/s
vacancy diffusion length, 4 h 0.0266 um
formation energy 5.0 eV, entropy 5.0 k_B
equilibrium vacancy density 6.86e+08 cm^-3
oxide 200 nm, SiC consumed 91.5 nm
carbon released 4.41e+17 cm^-2
vacancies cleared, 4 h 3.79e+10 cm^-2
fraction of released carbon needed 8.60e-08
linear fall of Cs by 30 %: depth factor 0.9220
all tests passed
```
